# Born stability criteria for cubic and hexagonal crystals

**Result.** Let $C_{IJ}$ be the second derivatives of the free energy with respect to Lagrangian strain, per unit volume of the unstrained state. At zero pressure the stability conditions are

- cubic: $C_{11}-C_{12}>0,\quad C_{11}+2C_{12}>0,\quad C_{44}>0$;
- hexagonal: $C_{11}>|C_{12}|,\quad C_{33}(C_{11}+C_{12})>2C_{13}^2,\quad C_{44}>0$.

Under hydrostatic pressure $P$ the cubic conditions become

$$C_{11}-C_{12}>2P,\qquad C_{44}>P,\qquad C_{11}+2C_{12}+P>0 .$$

## 1. Premises and conventions

- The crystal is homogeneous, has fixed composition, and is surrounded by a medium at constant temperature $T$ and pressure $P$. Compression counts as $P>0$.
- The reference state is the crystal in equilibrium at this $T$ and $P$. Its volume is $V_0$.
- Deformations are homogeneous: a material vector $\mathbf X$ becomes $A\mathbf X$, with $\det A>0$.
- $F$ is the Helmholtz free energy at given deformation, with internal atomic coordinates relaxed. Surface terms are left out. $F$ is twice continuously differentiable in the strain.
- A rigid rotation leaves $F$ unchanged.

The Lagrangian strain is

$$\eta=\tfrac12\left(A^{\mathsf T}A-1\right).$$

By polar decomposition, $A$ is a rotation times the stretch $\sqrt{A^{\mathsf T}A}=\sqrt{1+2\eta}$. The rotation does not change $F$, so $F$ is a function of $\eta$.

Voigt components:

$$\eta_1=\eta_{11},\ \eta_2=\eta_{22},\ \eta_3=\eta_{33},\ \eta_4=2\eta_{23},\ \eta_5=2\eta_{13},\ \eta_6=2\eta_{12}.$$

The isothermal elastic constants are

$$C_{IJ}=\frac1{V_0}\left.\frac{\partial^2F}{\partial\eta_I\,\partial\eta_J}\right|_{\eta=0}.$$

They belong to the reference state, hence to the chosen $P$.

## 2. The function that must be a minimum

Let the crystal start at rest and change spontaneously.

- First law: the internal energy change plus any kinetic energy gained equals $Q-P\Delta V$. Hence $\Delta U\le Q-P\Delta V$.
- Second law, with heat drawn from surroundings at $T$: $Q\le T\Delta S$.
- Together, with initial and final temperature $T$:

$$\Delta G=\Delta F+P\Delta V\le 0 .$$

A spontaneous change cannot raise $G=F+PV$. The reference state is therefore stable against small strains if $G$ has a strict local minimum at $\eta=0$.

## 3. Expansion of $G$

**Volume.** Since $V/V_0=\det A$ and $(\det A)^2=\det(1+2\eta)$,

$$\frac{V}{V_0}=\sqrt{\det(1+2\eta)}=\exp\left[\tfrac12\operatorname{tr}\ln(1+2\eta)\right].$$

Insert $\ln(1+2\eta)=2\eta-2\eta^2+\dots$ and expand the exponential:

$$\frac{V}{V_0}=1+\operatorname{tr}\eta+\tfrac12(\operatorname{tr}\eta)^2-\operatorname{tr}\eta^2+\dots \tag{1}$$

**Free energy.** Equilibrium of the reference state makes the linear term of $G$ vanish. By (1), the linear term of $PV/V_0$ is $P\operatorname{tr}\eta$, so that of $F/V_0$ is $-P\operatorname{tr}\eta$:

$$\frac{F-F_0}{V_0}=-P\operatorname{tr}\eta+\tfrac12\sum_{IJ}C_{IJ}\eta_I\eta_J+\dots \tag{2}$$

**Sum.** Add $P(V-V_0)/V_0$. The linear terms cancel:

$$\frac{\Delta G}{V_0}=\tfrac12\sum_{IJ}C_{IJ}\eta_I\eta_J+P\left[\tfrac12(\operatorname{tr}\eta)^2-\operatorname{tr}\eta^2\right]+\dots \tag{3}$$

In Voigt components, $\operatorname{tr}\eta^2=\eta_1^2+\eta_2^2+\eta_3^2+\tfrac12(\eta_4^2+\eta_5^2+\eta_6^2)$. The bracket in (3) is therefore

$$-\tfrac12(\eta_1^2+\eta_2^2+\eta_3^2)+\eta_1\eta_2+\eta_2\eta_3+\eta_3\eta_1-\tfrac12(\eta_4^2+\eta_5^2+\eta_6^2).$$

Thus

$$\frac{\Delta G}{V_0}=\tfrac12\sum_{IJ}B_{IJ}\eta_I\eta_J+\dots \tag{4}$$

with

- $B_{II}=C_{II}-P$ for $I=1,\dots,6$;
- $B_{IJ}=C_{IJ}+P$ for $I\ne J$, both in $\{1,2,3\}$;
- $B_{IJ}=C_{IJ}$ for every other pair.

**Criterion.** Let $\beta$ be the smallest eigenvalue of the symmetric matrix $B$.

- $\beta>0$: the quadratic form is at least $\tfrac12\beta\sum_I\eta_I^2$. It exceeds the remainder, which is of smaller order, for all sufficiently small nonzero strains. $G$ has a strict local minimum.
- $\beta<0$: a small strain along the corresponding eigenvector lowers $G$. The state is unstable.
- $\beta=0$: the second order does not decide.

The Born criteria state $\beta>0$. At $P=0$, $B=C$ and the condition is positive strain energy.

## 4. Cubic crystals

**Form of $C$.** Take axes along the cube edges. The cubic classes contain twofold rotations about these axes and threefold rotations about the body diagonals.

- The twofold rotation about $x_3$ reverses $\eta_4$ and $\eta_5$; the one about $x_1$ reverses $\eta_5$ and $\eta_6$. Each product of a normal strain with a shear, and each product of two different shears, changes sign under at least one of them. Its coefficient is zero.
- The threefold rotation permutes the axes cyclically. Hence $C_{11}=C_{22}=C_{33}$, $C_{12}=C_{23}=C_{13}$ and $C_{44}=C_{55}=C_{66}$.

**Sum of squares.** Three constants remain, and the quadratic form is

$$\sum_{IJ}C_{IJ}\eta_I\eta_J=\frac{C_{11}+2C_{12}}3(\eta_1+\eta_2+\eta_3)^2+\frac{C_{11}-C_{12}}3\,D+C_{44}(\eta_4^2+\eta_5^2+\eta_6^2),$$

$$D=(\eta_1-\eta_2)^2+(\eta_2-\eta_3)^2+(\eta_3-\eta_1)^2 .$$

Check by coefficients:

- $\eta_1^2$: $\tfrac13(C_{11}+2C_{12})+\tfrac23(C_{11}-C_{12})=C_{11}$.
- $\eta_1\eta_2$: $\tfrac23(C_{11}+2C_{12})-\tfrac23(C_{11}-C_{12})=2C_{12}$.

The three terms can be excited separately:

- $\eta_1=\eta_2=\eta_3$ without shear leaves the first;
- $\eta_1+\eta_2+\eta_3=0$ without shear leaves the second;
- pure shear components leave the third.

Positivity therefore requires all three coefficients to be positive. Conversely, if they are positive, the form vanishes only at $\eta=0$. This proves the cubic criteria at $P=0$.

**With pressure.** $B$ has the same form as $C$, with

$$B_{11}=C_{11}-P,\qquad B_{12}=C_{12}+P,\qquad B_{44}=C_{44}-P .$$

The same argument gives

$$\begin{aligned}
B_{11}-B_{12}&=C_{11}-C_{12}-2P>0,\\
B_{44}&=C_{44}-P>0,\\
B_{11}+2B_{12}&=C_{11}+2C_{12}+P>0 .
\end{aligned}\tag{5}$$

These combinations are the eigenvalues of $B$, with multiplicities 2, 3 and 1.

## 5. Hexagonal crystals

**Form of $C$.** Put $x_3$ along the sixfold axis. A sixfold rotation-inversion axis gives the same restrictions, because inversion leaves strain unchanged. Define

$$s=\eta_1+\eta_2,\qquad u=(\eta_1-\eta_2)+i\eta_6,\qquad v=\eta_5+i\eta_4 .$$

Under rotation by $\pi/3$ about $x_3$, $s$ and $\eta_3$ are unchanged, $u$ acquires the phase $2\pi/3$ and $v$ the phase $\pi/3$. An invariant quadratic form can contain only products with zero total phase, modulo $2\pi$.

- Allowed: $s^2$, $s\eta_3$, $\eta_3^2$, $|u|^2$, $|v|^2$.
- Excluded: $u^2$, $v^2$, $uv$, $uv^*$, their conjugates, and products of $u$ or $v$ with $s$ or $\eta_3$.

Matching coefficients to the definition of $C_{IJ}$ gives

$$\sum_{IJ}C_{IJ}\eta_I\eta_J=\frac{C_{11}+C_{12}}2s^2+2C_{13}s\eta_3+C_{33}\eta_3^2+\frac{C_{11}-C_{12}}2|u|^2+C_{44}|v|^2 .$$

In particular, $C_{66}=(C_{11}-C_{12})/2$.

**Positivity.** The variables $(s,\eta_3)$, $u$ and $v$ are independent.

- $u$ requires $C_{11}-C_{12}>0$.
- $v$ requires $C_{44}>0$.
- $(s,\eta_3)$ requires the matrix

$$\begin{pmatrix}(C_{11}+C_{12})/2&C_{13}\\C_{13}&C_{33}\end{pmatrix}$$

to be positive definite. By Sylvester's criterion this means $C_{11}+C_{12}>0$ and $C_{33}(C_{11}+C_{12})>2C_{13}^2$.

The conditions on $C_{11}\pm C_{12}$ combine to $C_{11}>|C_{12}|$. The condition $C_{33}>0$ follows from the determinant condition and needs no separate line.

**With pressure.** Replace $C$ by $B$. Since $B_{11}+B_{12}=C_{11}+C_{12}$,

$$C_{11}-P>|C_{12}+P|,\qquad (C_{33}-P)(C_{11}+C_{12})>2(C_{13}+P)^2,\qquad C_{44}>P .$$

## 6. Two checks of the pressure terms

**Shear at constant volume.** Stretch the cube edges by $e^{\varepsilon}$, $e^{-\varepsilon}$ and 1. The volume is constant, so $\Delta G=\Delta F$. The strains are

$$\eta_1=\tfrac12(e^{2\varepsilon}-1)=\varepsilon+\varepsilon^2+\dots,\qquad \eta_2=-\varepsilon+\varepsilon^2+\dots,\qquad \eta_3=0 .$$

Hence $\operatorname{tr}\eta=2\varepsilon^2+\dots$, and (2) gives

$$\frac{\Delta F}{V_0}=-2P\varepsilon^2+(C_{11}-C_{12})\varepsilon^2+\dots=(C_{11}-C_{12}-2P)\varepsilon^2+\dots$$

The term $2P$ arises because a volume-conserving stretch has a Lagrangian strain with nonzero trace at second order.

**Uniform compression.** Set $\eta_1=\eta_2=\eta_3=\varepsilon$. Then $V=V_0(1+2\varepsilon)^{3/2}$, and through second order in $\varepsilon$

$$\frac{F-F_0}{V_0}=-3P\varepsilon+\tfrac32(C_{11}+2C_{12})\varepsilon^2 .$$

The pressure of the strained crystal, $p=-\partial F/\partial V$, is to first order

$$p=\frac{P-(C_{11}+2C_{12})\varepsilon}{\sqrt{1+2\varepsilon}}=P-(C_{11}+2C_{12}+P)\varepsilon+\dots$$

With $dV/d\varepsilon=3V_0$ at $\varepsilon=0$, the isothermal bulk modulus is

$$K=-V\frac{dp}{dV}=\frac{C_{11}+2C_{12}+P}3 .$$

The third cubic condition is $K>0$.

## 7. Dependence on the strain measure

Let $A=1+\epsilon$ with symmetric $\epsilon$. Then $\eta=\epsilon+\tfrac12\epsilon^2$. The linear term of (2) now contributes $-\tfrac12P\operatorname{tr}\epsilon^2$ at second order. With $\epsilon_I$ formed like $\eta_I$, the second derivatives of $F/V_0$ with respect to $\epsilon_I$ are, for a cubic crystal,

$$D_{11}=C_{11}-P,\qquad D_{12}=C_{12},\qquad D_{44}=C_{44}-\tfrac12P .$$

Substitution in (5) gives the same criteria in another form:

$$D_{11}-D_{12}>P,\qquad D_{44}>\tfrac12P,\qquad D_{11}+2D_{12}+2P>0 .$$

The pressure terms thus depend on how the constants are defined. At $P=0$ the definitions agree.

## 8. Illustration: a model of fcc indium–thallium

Consider a model fcc indium–thallium crystal at one fixed temperature and composition. A small $C_{11}-C_{12}$ represents closeness to the tetragonal transition. All elastic parameters here are assumed.

- At zero pressure: $C_{11}=$ 40 GPa, $C_{12}=$ 39 GPa, $C_{44}=$ 8 GPa.
- Each constant, referred to the cubic state at pressure $P$, is linear in $P$. The assumed slopes are $a_{11}=$ 5.4, $a_{12}=$ 4.6, $a_{44}=$ 2.

Evaluate (5) at zero pressure and at $P=$ 1.2 GPa:

| Quantity (GPa) | $P=0$ | $P=$ 1.2 GPa |
|---|---|---|
| $C_{11}-C_{12}$ | 1.00 | 1.96 |
| $C_{11}-C_{12}-2P$ | 1.00 | −0.440 |
| $C_{44}-P$ | 8 | 9.20 |
| $C_{11}+2C_{12}+P$ | 118 | 137 |

At zero pressure all criteria hold. At the higher pressure $C_{11}-C_{12}$ is still positive and has even grown, yet $C_{11}-C_{12}-2P$ is negative. The cubic state is unstable there. Applying the zero-pressure criteria to these Lagrangian constants would give the wrong verdict.

**Stability limit.** Write $\Delta_0$ for $C_{11}-C_{12}$ at zero pressure. The soft combination is

$$C_{11}-C_{12}-2P=\Delta_0-(2-a_{11}+a_{12})P .$$

It vanishes at

$$P_c=\frac{\Delta_0}{2-a_{11}+a_{12}},$$

which is 0.833 GPa. The other two combinations in (5) increase with $P$, since $a_{44}>1$ and $a_{11}+2a_{12}+1>0$. For $P\ge0$ the model's cubic state therefore satisfies the Born criteria exactly when $P<P_c$.

**Unstable strain.** The tetragonal strain $\eta_3=e$, $\eta_1=\eta_2=-e/2$, without shear, has $\operatorname{tr}\eta=0$ and $D=\tfrac92e^2$. Equation (4) gives to second order

$$\frac{\Delta G}{V_0}=\tfrac34\,(C_{11}-C_{12}-2P)\,e^2 .$$

For $e=$ 1 percent at $P=$ 1.2 GPa this is −3.30 × 10⁴ J/m³. The negative sign shows that a small tetragonal distortion lowers $G$ in the model.